# Residence time of an adsorbate on a mirror warmed by 20 K: test program

```python
"""Thermal residence time of an adsorbate on a mirror.

Result under test: tau(T) = exp(E/kT)/nu, and therefore
tau(T1)/tau(T2) = exp[(E/k)(1/T1 - 1/T2)], roughly seven for
E = 0.80 eV, nu = 1e13 1/s, T1 = 300 K, T2 = 320 K.
E: binding energy from the well bottom; nu: attempt frequency;
k: Boltzmann constant; T: surface temperature.
The independent road is the equilibrium escape flux from a Morse well,
followed by numerical integration of the survival equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid

k_ev = const.k / const.e
binding_ev = 0.80
attempt = 1.0e13
temperatures = np.array([300.0, 320.0])
mass_u = 100.0


def residence(temperature, energy_ev=binding_ev):
    return np.exp(energy_ev / (k_ev * temperature)) / attempt


def morse_escape_rate(temperature, molecule_mass_u):
    """Outward equilibrium flux divided by the well's configuration integral."""
    mass = molecule_mass_u * const.atomic_mass
    depth = binding_ev * const.e
    thermal = const.k * temperature
    inverse_width = 2 * np.pi * attempt * np.sqrt(mass / (2 * depth))
    x = np.linspace(-1.0, 10.0, 40001) / inverse_width
    potential = depth * ((1 - np.exp(-inverse_width * x))**2 - 1)
    well = trapezoid(np.exp(-potential / thermal), x)
    speed_scale = np.sqrt(thermal / mass)
    v = np.linspace(0.0, 12.0, 20001) * speed_scale
    density = np.exp(-0.5 * (v / speed_scale)**2)
    density /= np.sqrt(2 * np.pi) * speed_scale
    return trapezoid(v * density, v) / well


def mean_survival_time(rate):
    """Integrate the surviving fraction and its area over 40 lifetimes."""
    solution = solve_ivp(lambda t, y: [-rate * y[0], y[0]],
                         (0, 40 / rate), [1.0, 0.0],
                         method="DOP853", rtol=1e-9, atol=1e-12)
    assert solution.success
    return solution.y[1, -1]


tau = residence(temperatures)
ratio = tau[0] / tau[1]
exponent = binding_ev / k_ev * (1 / temperatures[0] - 1 / temperatures[1])
morse_rates = np.array([morse_escape_rate(t, mass_u) for t in temperatures])
morse_times = np.array([mean_survival_time(r) for r in morse_rates])
morse_ratio = morse_times[0] / morse_times[1]

# A real anharmonic well may differ by a few percent from the harmonic law.
assert np.all(np.abs(morse_times / tau - 1) < 0.03)
assert abs(morse_ratio / np.exp(exponent) - 1) < 0.005
assert 6.5 < morse_ratio < 7.5 and 6.5 < ratio < 7.5
other_mass_rate = morse_escape_rate(temperatures[0], 2 * mass_u)
assert abs(other_mass_rate / morse_rates[0] - 1) < 1e-7

# Local e-fold temperature step, tested by a finite difference of ln(tau).
efold_step = k_ev * temperatures[0]**2 / binding_ev
slope = (np.log(residence(300.01)) - np.log(residence(299.99))) / 0.02
assert abs(-1 / slope / efold_step - 1) < 1e-5
rough_ratio = np.exp((temperatures[1] - temperatures[0]) / efold_step)
assert rough_ratio > ratio

# Gaussian spread of site energies: direct average against closed form.
spread_ev = 0.05
mean_factors = []
for temperature in temperatures:
    scaled_spread = spread_ev / (k_ev * temperature)
    average = quad(lambda z: np.exp(scaled_spread * z - z*z/2)
                   / np.sqrt(2 * np.pi), -10, 12, epsabs=1e-10)[0]
    assert abs(average / np.exp(scaled_spread**2 / 2) - 1) < 1e-7
    mean_factors.append(average)
spread_ratio = ratio * mean_factors[0] / mean_factors[1]

# Quantized harmonic vibration: sum the levels explicitly.
quantum_ev = const.h * attempt / const.e
ground_rates = []
bottom_rates = []
for temperature in temperatures:
    reduced = quantum_ev / (k_ev * temperature)
    level_sum = np.exp(-reduced * np.arange(200)).sum()
    assert abs(level_sum * (1 - np.exp(-reduced)) - 1) < 1e-12
    prefactor = const.k * temperature / const.h / level_sum
    ground_rates.append(prefactor
                        * np.exp(-binding_ev / (k_ev * temperature)))
    bottom_rates.append(prefactor * np.exp(
        -(binding_ev - quantum_ev / 2) / (k_ev * temperature)))
quantum_ground_ratio = ground_rates[1] / ground_rates[0]
quantum_bottom_ratio = bottom_rates[1] / bottom_rates[0]

# Rough mirror conditions; gas temperature stays fixed as the mirror warms.
pressure_torr = 1.0e-9
gas_temperature = 300.0
site_density = 5.0e14
intensity = 0.1
cross_section = 1.0e-17
wavelength_nm = 13.5
pressure_pa = pressure_torr * const.torr
arrival = pressure_pa / np.sqrt(2 * np.pi * mass_u * const.atomic_mass
                                * const.k * gas_temperature) / 1e4
photon_energy = const.h * const.c / (wavelength_nm * 1e-9)
photon_flux = intensity / photon_energy
crack_rate = cross_section * photon_flux


def steady_coverage(lifetime, light_rate):
    """Evolve coverage with arrival, blocking, desorption and cracking."""
    arrival_rate = arrival / site_density
    solution = solve_ivp(
        lambda t, y: arrival_rate * (1 - y) - y / lifetime - light_rate * y,
        (0, 40 * lifetime), [0.0], method="DOP853", rtol=1e-9, atol=1e-14)
    assert solution.success
    return solution.y[0, -1]


dark = np.array([steady_coverage(t, 0.0) for t in tau])
lit = np.array([steady_coverage(t, crack_rate) for t in tau])
intact_time = 1 / (1 / tau + crack_rate)
# Site blocking is absent from the low-coverage formulas.
assert np.all(np.abs(dark / (arrival * tau / site_density) - 1) < 0.005)
assert np.all(np.abs(lit / (arrival * intact_time / site_density) - 1) < 0.005)
lit_ratio = intact_time[0] / intact_time[1]
assert lit_ratio < ratio

print(f"Binding energy: {binding_ev:.2f} eV")
print(f"Attempt frequency: {attempt:.1e} 1/s")
print(f"Boltzmann constant: {k_ev:.6e} eV/K")
for i, temperature in enumerate(temperatures):
    label = f"At {temperature:.0f} K"
    print(f"{label}, kT: {k_ev * temperature:.6f} eV")
    print(f"{label}, E/kT: {binding_ev / (k_ev * temperature):.4f} (no unit)")
    print(f"{label}, residence time: {tau[i]:.4f} s")
    print(f"{label}, Morse-well mean time: {morse_times[i]:.4f} s")
    print(f"{label}, dark coverage: {dark[i]:.3e} of a monolayer")
    print(f"{label}, intact time in light: {intact_time[i]:.4f} s")
print(f"Logarithm of time ratio: {exponent:.4f} (no unit)")
print(f"Residence-time ratio: {ratio:.3f} (no unit)")
print(f"Morse-well time ratio: {morse_ratio:.3f} (no unit)")
print(f"Local e-fold warming at 300 K: {efold_step:.2f} K")
print(f"Ratio from constant 300 K slope: {rough_ratio:.2f} (no unit)")
for energy in (0.75, 0.85):
    times = residence(temperatures, energy)
    print(f"E = {energy:.2f} eV, time at 300 K: {times[0]:.3f} s")
    print(f"E = {energy:.2f} eV, time ratio: {times[0]/times[1]:.2f} (no unit)")
print(f"Site-energy standard deviation: {spread_ev:.2f} eV")
print(f"Ratio of site-averaged times: {spread_ratio:.2f} (no unit)")
print(f"Vibrational quantum: {quantum_ev:.4f} eV")
print(f"Quantum ratio, E from bottom: {quantum_bottom_ratio:.2f} (no unit)")
print(f"Quantum ratio, E from ground: {quantum_ground_ratio:.2f} (no unit)")
for power in (-1, 1):
    changed = ratio * (temperatures[1] / temperatures[0])**power
    print(f"Ratio, prefactor as T^{power:+d}: {changed:.2f} (no unit)")
print(f"Contaminant mass: {mass_u:.0f} u")
print(f"Contaminant pressure: {pressure_torr:.1e} Torr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Arrival flux: {arrival:.3e} 1/(cm2 s)")
print(f"Site density: {site_density:.1e} 1/cm2")
print(f"Dark-coverage ratio: {dark[0]/dark[1]:.3f} (no unit)")
print(f"Light wavelength: {wavelength_nm:.1f} nm")
print(f"Light intensity: {intensity:.1f} W/cm2")
print(f"Photon energy: {photon_energy/const.e:.2f} eV")
print(f"Photon flux: {photon_flux:.3e} 1/(cm2 s)")
print(f"Cracking cross-section: {cross_section:.1e} cm2")
print(f"Cracking rate: {crack_rate:.4f} 1/s")
print(f"Intact-time ratio in light: {lit_ratio:.2f} (no unit)")
print("finished without a failed check")
```

It prints:

```
Binding energy: 0.80 eV
Attempt frequency: 1.0e+13 1/s
Boltzmann constant: 8.617333e-05 eV/K
At 300 K, kT: 0.025852 eV
At 300 K, E/kT: 30.9454 (no unit)
At 300 K, residence time: 2.7505 s
At 300 K, Morse-well mean time: 2.7973 s
At 300 K, dark coverage: 1.114e-03 of a monolayer
At 300 K, intact time in light: 2.3173 s
At 320 K, kT: 0.027575 eV
At 320 K, E/kT: 29.0113 (no unit)
At 320 K, residence time: 0.3976 s
At 320 K, Morse-well mean time: 0.4048 s
At 320 K, dark coverage: 1.612e-04 of a monolayer
At 320 K, intact time in light: 0.3871 s
Logarithm of time ratio: 1.9341 (no unit)
Residence-time ratio: 6.918 (no unit)
Morse-well time ratio: 6.910 (no unit)
Local e-fold warming at 300 K: 9.69 K
Ratio from constant 300 K slope: 7.87 (no unit)
E = 0.75 eV, time at 300 K: 0.398 s
E = 0.75 eV, time ratio: 6.13 (no unit)
E = 0.85 eV, time at 300 K: 19.027 s
E = 0.85 eV, time ratio: 7.81 (no unit)
Site-energy standard deviation: 0.05 eV
Ratio of site-averaged times: 8.68 (no unit)
Vibrational quantum: 0.0414 eV
Quantum ratio, E from bottom: 6.83 (no unit)
Quantum ratio, E from ground: 7.18 (no unit)
Ratio, prefactor as T^-1: 6.49 (no unit)
Ratio, prefactor as T^+1: 7.38 (no unit)
Contaminant mass: 100 u
Contaminant pressure: 1.0e-09 Torr
Gas temperature: 300 K
Arrival flux: 2.028e+11 1/(cm2 s)
Site density: 5.0e+14 1/cm2
Dark-coverage ratio: 6.911 (no unit)
Light wavelength: 13.5 nm
Light intensity: 0.1 W/cm2
Photon energy: 91.84 eV
Photon flux: 6.796e+15 1/(cm2 s)
Cracking cross-section: 1.0e-17 cm2
Cracking rate: 0.0680 1/s
Intact-time ratio in light: 5.99 (no unit)
finished without a failed check
```
